# Voltage-probe resistance and four-terminal conductance of a two-dimensional channel

A direct current \(I\), measured in series with the source, enters a two-dimensional channel at one end and leaves at the other. Two narrow side arms touch the channel at points A and B. The section between them obeys Ohm's law, with resistance \(R\) and conductance \(G=1/R\). Each arm has series resistance \(R_p=1\ \mathrm{G\Omega}\) and leads to one terminal of a voltmeter whose differential input resistance is \(R_{in}=10\ \mathrm{G\Omega}\). The experimenter takes the meter reading \(V_m\) for the voltage across the section and reports \(G_{app}=I/V_m\).

Until part (e), the probes are ohmic, the reading is steady, and the meter draws no current other than that through \(R_{in}\).

## Part (a)

**Question.** Neglect the current that the meter takes from the channel. Show that the conductance is overestimated by 20 percent. By what percentage is the voltage underestimated?

**Answer.** Let \(V_s\) be the voltage between A and B, and \(i\) the meter current. This current passes in series through one probe, the meter and the other probe, so

\[
V_s=iR_p+iR_{in}+iR_p=i(R_{in}+2R_p).
\]

The meter indicates the voltage across its own input resistance:

\[
V_m=iR_{in}=V_s\,\frac{R_{in}}{R_{in}+2R_p}=\frac{10}{12}\,V_s .
\]

With channel loading neglected, the whole current \(I\) flows through the section and \(V_s=IR\). Hence

\[
G_{app}=\frac{I}{V_m}=\frac{I}{IR}\,\frac{R_{in}+2R_p}{R_{in}}
=G\left(1+\frac{2R_p}{R_{in}}\right)=1.2\,G .
\]

Relative to the true conductance, the overestimate is 20 percent. Relative to the true voltage, the reading is low by \(1-10/12=1/6\), or 16.7 percent. The percentages differ because conductance contains the reciprocal of the voltage.

A four-terminal measurement removes the resistance of the current contacts, since their voltage drops lie outside AB. It removes the resistance of the voltage probes only in the limit \(R_{in}\gg 2R_p\), where the probe current causes a negligible drop.

## Part (b)

**Question.** Now include the current drawn from the channel. Find \(G_{app}\) for any \(R\), state when part (a) is a good approximation, and discuss a channel that is nearly switched off.

**Answer.** At A the current divides: \(i\) goes to the meter and \(I-i\) through the section. The two paths have the same voltage between their ends:

\[
(I-i)R=i(R_{in}+2R_p).
\]

Collecting the terms in \(i\) gives

\[
IR=i(R_{in}+2R_p+R).
\]

Since \(V_m=iR_{in}\),

\[
G_{app}=\frac{I}{iR_{in}}=\frac{R_{in}+2R_p+R}{R\,R_{in}}
=G\left(1+\frac{2R_p}{R_{in}}\right)+\frac{1}{R_{in}} .
\]

Division by \(G\) gives the relative error:

\[
\frac{G_{app}}{G}-1=\frac{2R_p+R}{R_{in}} .
\]

Both contributions are positive. The probes lower the reading by their voltage drops, and loading lowers it by diverting current from the section. The loading term is small beside the probe term when \(R\ll 2R_p\), here \(2\ \mathrm{G\Omega}\). That is the condition for calling the error 20 percent. At \(R=2\ \mathrm{G\Omega}\) the two contributions are equal and the total is 40 percent.

As the channel switches off, \(G\to0\). If \(R_p\) stays finite, so that \(GR_p\to0\), the apparent conductance tends to \(1/R_{in}=0.10\ \mathrm{nS}\), not to zero. All the current that the source still delivers then flows through the meter, and the measurement describes the meter instead of the channel.

## Part (c)

**Question.** A channel at 300 K has sheet electron density \(n=10^{11}\ \mathrm{cm^{-2}}\) and mobility \(\mu=20\ \mathrm{cm^2/Vs}\). The probe spacing is \(L=2\ \mathrm{\mu m}\), the width is \(W=1\ \mathrm{\mu m}\), and \(I=1\ \mathrm{nA}\). Find the true and apparent conductances and the mobility that would be inferred if \(n\) were known independently. Are the parameters realistic?

**Answer.** The sheet conductance is

\[
\sigma=en\mu=(1.602\times10^{-19}\ \mathrm{C})(10^{11}\ \mathrm{cm^{-2}})(20\ \mathrm{cm^2/Vs})
=0.3204\ \mathrm{\mu S}.
\]

The section therefore has

\[
R=\frac{L}{W\sigma}=\frac{2}{0.3204\ \mathrm{\mu S}}=6.242\ \mathrm{M\Omega},
\qquad G=160.2\ \mathrm{nS}.
\]

Loading contributes \(R/R_{in}=0.062\) percent, so the total overestimate is 20.06 percent and

\[
G_{app}=1.2006\times160.22\ \mathrm{nS}=192.36\ \mathrm{nS}.
\]

The section voltage is 6.238 mV, while the meter reads \(I/G_{app}=5.199\ \mathrm{mV}\). The meter current is \(5.199\ \mathrm{mV}/10\ \mathrm{G\Omega}=0.520\ \mathrm{pA}\), a minute fraction of the channel current. It matters because it crosses \(2\ \mathrm{G\Omega}\) of probe resistance, where it drops about 1.04 mV.

At known density, mobility is proportional to conductance. The inferred value is \(24.0\ \mathrm{cm^2/Vs}\) instead of 20.

These round parameters are an idealized example of a monolayer transition-metal dichalcogenide transistor near threshold, where disorder and trapping often make the mobility lower than the value assumed here. The density is low compared with the roughly \(10^{12}\) to \(10^{13}\ \mathrm{cm^{-2}}\) of a conducting state. A probe resistance of \(1\ \mathrm{G\Omega}\) is very high for a good contact and represents a narrow, poorly injecting one. Ohm's law for the section is also an assumption: the 6.2 mV along it must change the electron density little, which depends on the gate capacitance. At this density the change is about 0.4 percent for 300 nm of SiO\(_2\) but about 15 percent for 10 nm of a dielectric with relative permittivity 15, so the assumption suits a thick gate oxide. In such devices \(R_p\) can depend on gate voltage, contrary to the use of one fixed value. If it doubled at fixed \(R_{in}\), the probe error would double to 40 percent.

A mobility taken from the slope of a gate sweep is affected in another way. Differentiating the result of part (b) with respect to gate voltage \(V_g\), at fixed \(R_{in}\), gives

\[
\frac{dG_{app}}{dV_g}=\left(1+\frac{2R_p}{R_{in}}\right)\frac{dG}{dV_g}
+\frac{2G}{R_{in}}\frac{dR_p}{dV_g}.
\]

If the probes improve as the channel turns on, the second term opposes the first. The slope is then not necessarily 20 percent too large, even at a gate voltage where \(R_p=1\ \mathrm{G\Omega}\).

## Part (d)

**Question.** How can the true conductance be recovered if \(R_p\) is known, and how if it is unknown? What would reduce the probe error to 1 percent?

**Answer.** For known \(R_p\), solve the result of part (b) for \(G\):

\[
G=\frac{G_{app}-1/R_{in}}{1+2R_p/R_{in}}
=\frac{192.36-0.10}{1.2}\ \mathrm{nS}=160.2\ \mathrm{nS}.
\]

For unknown \(R_p\), take a second reading with a resistor equal to \(R_{in}\) connected directly across the meter terminals. The input resistance becomes \(R_{in}/2\). With gate voltage, channel and probes unchanged, the two apparent conductances are

\[
G_1=G\left(1+\frac{2R_p}{R_{in}}\right)+\frac1{R_{in}},\qquad
G_2=G\left(1+\frac{4R_p}{R_{in}}\right)+\frac2{R_{in}} .
\]

Twice the first minus the second cancels both error terms:

\[
2G_1-G_2=G .
\]

Here \(G_1=192.36\ \mathrm{nS}\) and \(G_2=224.50\ \mathrm{nS}\), which return \(160.2\ \mathrm{nS}\). The cancellation requires ohmic probes and does not remove leakage from the meter terminals to ground. The subtraction also has a cost: if both readings have the same small, independent relative uncertainty, that of \(G\) is larger by the factor \(\sqrt{(2G_1)^2+G_2^2}/G\approx2.8\).

A probe error of 1 percent requires \(2R_p/R_{in}=0.01\). At fixed \(R_{in}=10\ \mathrm{G\Omega}\) this means \(R_p=50\ \mathrm{M\Omega}\). At fixed \(R_p=1\ \mathrm{G\Omega}\) it means \(R_{in}=200\ \mathrm{G\Omega}\). These values assume negligible channel loading and negligible leakage from the meter terminals to ground.

## Part (e)

**Question.** Estimate the effects of terminal leakage, input offset current, input capacitance and thermal noise for the device of part (c). Assume \(R_g=1\ \mathrm{T\Omega}\) from each meter terminal to ground, probes that differ by \(\Delta R_p=0.10\ \mathrm{G\Omega}\) about the same mean, and \(50\ \mathrm{M\Omega}\) between each end of the section and its outer current terminal, the low one being grounded. Treat separately an offset current of 10 fA and a capacitance \(C=100\ \mathrm{pF}\) across the meter.

**Answer.** *Leakage.* Let the meter terminals be at potentials \(v_+\) and \(v_-\), so that \(V_m=v_+-v_-\). The high-side probe carries \(i+v_+/R_g\) towards the meter, and the low-side probe carries \(i-v_-/R_g\) back to the channel. With probe resistances \(R_p\pm\Delta R_p/2\), upper sign on the high side, the leakage adds to the probe drops

\[
\frac{(R_p+\Delta R_p/2)v_+-(R_p-\Delta R_p/2)v_-}{R_g}
=\frac{R_pV_m}{R_g}+\frac{\Delta R_p}{R_g}\,\frac{v_++v_-}{2}.
\]

The mean terminal potential is close to that of the section,

\[
V_c=I\left(50\ \mathrm{M\Omega}+\frac R2\right)=53.1\ \mathrm{mV}.
\]

The first term raises \(G_{app}/G\) by about \(R_p/R_g\), or 0.1 percentage point. To leading order, the second changes it by

\[
\left(1+\frac{2R_p}{R_{in}}\right)\frac{V_c\,\Delta R_p}{R_gIR}
\approx0.10\ \text{percentage point}.
\]

This second change is positive if the larger probe is on the high side and negative if it is on the low side. Numerical solution of Kirchhoff's node equations for the full circuit gives overestimates of 20.27 and 20.07 percent respectively. In the second case the two leakage effects nearly cancel.

*Offset current.* With the current source open, the resistance seen from the meter terminals is \(R_{in}\) in parallel with the probes and section:

\[
R_{port}=\frac{R_{in}(2R_p+R)}{R_{in}+2R_p+R}=1.671\ \mathrm{G\Omega}.
\]

An offset current of 10 fA, modelled as a source connected between the two meter terminals, produces \(16.7\ \mathrm{\mu V}\), or 0.32 percent of the reading. Its sign is independent of the direction of \(I\). Taking half the difference between readings with \(I\) and \(-I\) therefore removes it, provided that the offset current and the channel resistance are the same in both readings. Near threshold the second condition can fail. At fixed gate voltage, and with the same terminal grounded, reversal shifts the potential of the section relative to the gate by about \(2V_c=106\ \mathrm{mV}\), which can change the electron density and hence \(R\).

*Settling.* The capacitance charges with time constant \(\tau=R_{port}C=0.167\ \mathrm{s}\). After \(I\) is switched on, the remaining fractional deviation is \(e^{-t/\tau}\), which reaches 0.1 percent at \(t=\tau\ln1000=1.15\ \mathrm{s}\). With the capacitance across the meter, an earlier reading is too low and makes the conductance appear still larger. Capacitance from each terminal to ground behaves differently when the probes are unequal, because the common voltage \(V_c\) then charges the two terminals at different rates. With 200 pF from each terminal to ground and the larger probe on the low side, the reading overshoots its final value by about 12 percent and needs about 1.7 s to settle to 0.1 percent.

*Thermal noise.* Suppose that all resistances, including \(R_{in}\), produce thermal noise at temperature \(T=300\ \mathrm K\). With \(k\) the Boltzmann constant and \(f\) the frequency, the mean square noise voltage is

\[
\int_0^\infty\frac{4kTR_{port}}{1+(2\pi f\tau)^2}\,df
=\frac{4kTR_{port}}{4\tau}=\frac{kT}{C}.
\]

Its square root is \(6.4\ \mathrm{\mu V}\), or 0.12 percent of the reading. An electronic input need not have the noise of a passive resistor, so this is an estimate for the stated circuit.

## Part (f)

**Question.** Contacts to a semiconductor may rectify. Replace each ohmic probe by a diode conducting preferentially from metal to channel or from channel to metal, the same for both, with \(i=I_s(e^{v/V_T}-1)\), \(V_T=kT/e\), and zero-bias resistance \(V_T/I_s=R_p\). Does the 20 percent result survive?

**Answer.** The meter current enters the channel through one contact and leaves it through the other. One diode is therefore forward biased and the other reverse biased. With \(x=i/I_s=iR_p/V_T\), their voltage drops add to

\[
V_T\ln(1+x)-V_T\ln(1-x)
=2V_T\left(x+\frac{x^3}{3}+\cdots\right)
=2R_pi\left(1+\frac{x^2}{3}+\cdots\right).
\]

The quadratic terms of the two logarithms cancel. To leading order, the overestimate changes by \((2R_p/R_{in})x^2/3\).

At 300 K, \(V_T=25.85\ \mathrm{mV}\), so \(x=(0.520\ \mathrm{pA})(1\ \mathrm{G\Omega})/V_T=0.020\). The change is 0.0027 percentage point, and the 20 percent result survives for this diode law at \(I=1\ \mathrm{nA}\). Since \(x\) grows with \(I\), it fails at larger currents: the same law gives an overestimate of about 21 percent at 20 nA and 33 percent at 50 nA. The expansion requires \(x\ll1\). As \(x\) approaches 1, the reverse-biased contact approaches its saturation current and its voltage drop grows without limit in this model, so a fixed probe resistance no longer describes it.

Numbers in the example were calculated in double precision.
